Hard-wall nanowires: how to prove the triangular spectrum, and how tightly can the hexagonal ground level be bounded?

QUESTION

I model a ZnO wire along the c axis whose cross-section is a regular hexagon of side s. The conduction electron gets one isotropic effective mass m, and its wavefunction vanishes on the side faces.

For an equilateral triangle of side a I was given the levels

E = (ħ²/2m)(16π²/9a²)(p² + pq + q²), with p, q = 1, 2, 3, …

I can check that some functions have these energies, but how do I prove that no level is missing and that the degeneracies are right? And for the hexagon, can I enclose the ground level between two closed expressions? I would like to end with meV for s = 5 nm.

ANSWER

The triangle can be solved by unfolding it over the whole plane, where Fourier series give every solution. The hexagon's ground level can be enclosed by comparing it with two discs.

1. Premises

The wire is an infinitely long prism along z with cross-section D. Inside it the electron obeys −(ħ²/2m)∇²ψ = Eψ, with E measured from the bulk conduction-band edge, and ψ = 0 on the walls. Setting ψ = φ(x,y) exp(ik_z z) gives

−(∂²/∂x² + ∂²/∂y²)φ = λφ in D, φ = 0 on the boundary of D,

E = (ħ²/2m)(λ + k_z²).

From here on k_z = 0, so each λ gives one subband edge. Spin is left out of the counting.

Call a function on D admissible if it is continuous, has a square-integrable gradient and vanishes on the boundary. I use three standard facts for a connected polygon or disc D.

(a) Weak form: if φ is an eigenfunction, then ∫(∇φ·∇χ − λφχ) dA = 0 for every admissible χ.

(b) Variational principle: the lowest eigenvalue λ₁(D) is the minimum of Q[u] = ∫|∇u|² dA / ∫u² dA over admissible u ≠ 0, and a minimiser is an eigenfunction.

(c) The lowest eigenvalue is simple, and its eigenfunction can be taken positive throughout D.

Eigenfunctions with different eigenvalues are orthogonal, and two positive functions cannot be orthogonal. So by (c), any positive eigenfunction belongs to λ₁.

2. Unfolding the triangle

Let T have vertices O = (0, 0), A = (a, 0), B = (a/2, √3a/2), and altitude h = √3a/2. The points n₁A + n₂B, with n₁ and n₂ integers, are the vertices of a tiling of the plane by copies of T, half of them pointing up and half pointing down.

Give each vertex the label (n₁ − n₂) mod 3. A step along an edge changes n₁ − n₂ by ±1 or ±2, so the three corners of every tile carry three different labels. For each tile there is therefore one isometry F that sends its corners to the equally labelled corners of T. Two tiles sharing an edge have maps that agree on that edge, and one map is the other preceded by the mirror in the edge.

Take an eigenfunction φ of T and define on the whole plane

Φ(r) = +φ(F(r)) in upward tiles, Φ(r) = −φ(F(r)) in downward tiles.

Since φ = 0 on the edges, Φ is continuous. It also solves the same equation everywhere, edges and vertices included. To see this, take any smooth χ that vanishes outside a bounded region. Fold it back onto T by adding its values from all tiles, with a plus for upward and a minus for downward ones, and call the sum χ̃. At a point on an edge of T the contributions come in pairs from two tiles sharing an edge. They have equal values and opposite signs, so χ̃ = 0 there and χ̃ is admissible. Isometries preserve scalar products of gradients, hence

∫ over plane (∇Φ·∇χ − λΦχ) dA = ∫ over T (∇φ·∇χ̃ − λφχ̃) dA = 0

by fact (a). So Φ is a weak solution of −∇²Φ = λΦ in the plane, and elliptic regularity makes it smooth.

3. Periods and mirrors

A translation by a lattice vector with n₁ − n₂ divisible by 3 preserves both the labels and the up/down orientation, so it is a period of Φ. These translations are generated by

t₁ = A + B = (3a/2, √3a/2), t₂ = A + (A − B) = (3a/2, −√3a/2).

The mirror in the line OA sends (n₁, n₂) to (n₁ + n₂, −n₂). The label becomes n₁ + 2n₂, which equals n₁ − n₂ mod 3. The mirror in OB sends (n₁, n₂) to (−n₁, n₁ + n₂), and the label becomes −2n₁ − n₂, again equal to n₁ − n₂ mod 3. Both mirrors exchange upward and downward tiles, so Φ is odd under both. Together they generate a group G of six operations: three rotations (by 0 and ±2π/3) and three mirrors. For every g in G,

Φ(gr) = det(g) Φ(r).

4. Every eigenvalue of the triangle

A smooth periodic function has a Fourier series Φ = Σ c(k) exp(ik·r), where k·t₁ and k·t₂ are integer multiples of 2π. Choose

b₁ = (4π/3a)(1, 0), b₂ = (4π/3a)(1/2, √3/2).

Then b₁·t₁ = b₂·t₁ = b₁·t₂ = 2π and b₂·t₂ = 0. In units of 2π these four products form an integer matrix of determinant −1, whose inverse is also an integer matrix. The allowed wavevectors are therefore k = pb₁ + qb₂ with p and q any integers. As b₁ and b₂ have equal length 4π/3a and enclose the angle π/3,

|k|² = (16π²/9a²)(p² + pq + q²).

The wave equation requires (|k|² − λ)c(k) = 0 for each k, so only wavevectors with |k|² = λ contribute. The symmetry of section 3 requires c(gk) = det(g) c(k). If k lies on a mirror line, the mirror leaves k unchanged while its determinant is −1, so c(k) = 0. The three mirror lines cut the plane into six open sectors, which G permutes. Each remaining set of six related wavevectors has one member in the sector between the directions of b₁ and b₂, and that sector is p ≥ 1, q ≥ 1. One coefficient fixes the other five.

Every eigenfunction is thus a combination of functions Φ_pq with p, q ≥ 1 and a common |k|². Summing the six waves and dropping the factor 2i gives

Φ_pq = exp[2πi(2p+q)x/3a] sin(qπy/h)
 + exp[−2πi(p+2q)x/3a] sin(pπy/h)
 − exp[2πi(q−p)x/3a] sin((p+q)πy/h).

Conversely, each Φ_pq is an eigenfunction of T. It is odd under the mirrors in OA and OB, so it vanishes on those sides. The mirror in AB is the mirror in the parallel line through O, which belongs to G, followed by the translation t₁. So Φ_pq is odd under it too and vanishes on AB. Different pairs (p, q) use disjoint sets of plane waves, so the functions are linearly independent. They stay so on T, because a combination vanishing on T would vanish in the whole plane by analyticity. Therefore

E_pq = (ħ²/2m)(16π²/9a²)(p² + pq + q²), p, q = 1, 2, 3, …

is the complete list, and the degeneracy of a level is the number of ordered pairs (p, q) that give it.

For p = q = 1 the function reduces to

Φ₁₁ = 2 sin(πy/h)[cos(2πx/a) − cos(πy/h)]
 = −4 sin(πy/h) sin[π(x + y/√3)/a] sin[π(x − y/√3)/a].

Inside T all three sine arguments lie between 0 and π, so −Φ₁₁ is positive and this is the ground state:

λ₁(triangle) = 16π²/(3a²).

The next level has p² + pq + q² = 7, from (1, 2) and (2, 1). It is twofold degenerate and lies at 7/3 of the ground energy.

5. What the triangle says about the hexagon

Let H be the regular hexagon of side s. Six tiles of side a = s around the point O form such a hexagon, and each Φ_pq vanishes on all the tile edges. Restricted to H it is an eigenfunction of H. So the numbers (16π²/9s²)(p² + pq + q²) all occur in the hexagon's spectrum. These functions vanish on the three long diagonals, so by (c) none of them is the ground state.

For the ground state we need comparisons. Suppose a connected domain D′ lies inside D and leaves part of D's interior uncovered. Extend the ground state of D′ by zero to D. It is admissible there, so (b) gives λ₁(D) ≤ λ₁(D′). Equality would make this function a ground state of D, but it vanishes in the uncovered part, contrary to (c). Hence

λ₁(D) < λ₁(D′): the larger domain has the lower ground level.

Cutting a corner triangle of side s from each corner of an equilateral triangle of side 3s leaves H. With a = 3s this gives a first lower bound,

λ₁(H)s² > 16π²/27 = 5.85.

Discs do better on both sides.

6. Upper bound from the inscribed disc

In a disc of radius R the function J₀(κr) satisfies −∇²J₀(κr) = κ²J₀(κr). It vanishes on the rim if κR = j, where j = 2.4048 is the first positive zero of J₀. It is then positive inside, so it is the ground state:

λ₁(disc) = j²/R².

The largest disc inside H touches the sides and has R = √3s/2. It leaves the corners uncovered, so

λ₁(H)s² < 4j²/3 = 7.71.

7. Lower bound from the disc of equal area

The Faber–Krahn theorem says that a disc has the lowest λ₁ among domains of equal area. Here is the argument.

Let u > 0 be the ground state of D, with maximum M, and let μ(t) be the area of the region where u > t. Since u is analytic and not constant, its gradient vanishes only on a set of zero area. The coarea formula, which slices D along the level curves u = t, then gives for almost every t between 0 and M

−μ′(t) = ∫ dl/|∇u| along u = t,

and also

∫|∇u|² dA = ∫₀^M dt ∫ |∇u| dl along u = t.

Let ℓ(t) be the length of the level curve. The Cauchy–Schwarz inequality gives

ℓ² ≤ (∫|∇u| dl)(∫dl/|∇u|) = (∫|∇u| dl)(−μ′),

and the isoperimetric inequality gives ℓ² ≥ 4πμ. In particular −μ′ > 0 for almost every t. Combining the two,

∫|∇u|² dA ≥ ∫₀^M 4πμ/(−μ′) dt.

Now build a radial function u* on the disc with the same area as D by setting u* = t on the circle πr² = μ(t). Differentiating this relation gives |du*/dr| = 2πr/(−μ′), so

∫|∇u*|² dA = ∫₀^M (2πr)|du*/dr| dt = ∫₀^M 4π²r²/(−μ′) dt = ∫₀^M 4πμ/(−μ′) dt.

This is the right-hand side of the inequality. The regions u* > t and u > t have equal areas for every t, so ∫u*² dA = ∫u² dA. Therefore

λ₁(disc) ≤ Q[u*] ≤ Q[u] = λ₁(D).

Equality would require ℓ² = 4πμ for almost every t, which makes the regions u > t discs. They grow to fill D as t falls to 0, so D itself would be a disc. For the hexagon the inequality is strict.

The hexagon has area 3√3s²/2, so the equal-area disc has R² = 3√3s²/(2π). Hence

λ₁(H)s² > 2πj²/(3√3) = 6.99.

Together, with E₁ = ħ²λ₁(H)/2m,

2πj²/(3√3) < 2mE₁s²/ħ² < 4j²/3,

6.99 < 2mE₁s²/ħ² < 7.71.

The upper bound divided by the lower one is 2√3/π = 1.103, whatever m and s are.

8. Tightening the upper bound

By (b), any admissible function gives an upper bound. Put the origin at the centre of H and let x point to the middle of a side. Use scaled coordinates x = √3sξ/2 and y = sη/2, and take

u = W(c₀ + c₁ρ + c₂ρ²),

W = (1 − ξ²)[1 − (ξ+η)²/4][1 − (ξ−η)²/4],

ρ = (x² + y²)/s² = (3ξ² + η²)/4.

Each factor of W vanishes on one pair of opposite sides, so u is admissible. The symmetries of the hexagon permute these factors and leave ρ unchanged. It is therefore enough to integrate over one twelfth of H, the triangle 0 < η < ξ < 1:

s²Q[u] = ∫∫[(4/3)(∂u/∂ξ)² + 4(∂u/∂η)²] dη dξ / ∫∫u² dη dξ.

Write f_i = Wρ^i for i = 0, 1, 2. Minimising over the coefficients gives the 3 × 3 problem Kc = ΛSc, where

K_ij = ∫∫[(4/3)(∂f_i/∂ξ)(∂f_j/∂ξ) + 4(∂f_i/∂η)(∂f_j/∂η)] dη dξ,

S_ij = ∫∫f_i f_j dη dξ.

All integrands are polynomials. The smallest root is Λ = 7.16, and λ₁(H)s² ≤ Λ. This lies below the inscribed-disc bound, so the ground level sits between 6.99 and 7.16 in units of (ħ²/2m)/s².

9. The ZnO wire

For the electron mass I use m = 0.24 mₑ, a compiled value listed by S.Zh. Karazhanov 2005, taken as isotropic. With the given side s = 5 nm, the energy unit is

(ħ²/2m)/s² = 6.35 meV.

The two disc bounds become

44.4 meV < E₁ < 49.0 meV,

and the three-term trial function lowers the upper end to 45.5 meV. These energies are measured from the bulk conduction-band edge and belong to the hard-wall model of section 1.

For comparison, take a triangular wire with the same mass and the same cross-sectional area. Equating √3a²/4 with 3√3s²/2 gives a = √6 s = 12.2 nm. Its ground energy then follows from section 4:

E₁₁ = (ħ²/2m)·16π²/(3a²) = (8π²/9)·(ħ²/2m)/s² = 55.7 meV.

This is above the hexagon's upper bound. At equal area and mass, the triangular wire therefore has the higher ground level, and since 8π²/9 > 4j²/3 this holds for every s.